# Mean-velocity subtraction and the local temperature of a collision cascade: a program that tests the result

```python
"""
Result under test: for n equal-mass thermal atoms, the temperature estimate
    T_naive = m * sum |v_i - V|^2 / (3 n k_B),   V = sample mean velocity,
has the ensemble mean (1 - 1/n) T.  Dividing by 3(n-1) removes the bias.
Symbols: m atomic mass, T true temperature, n atoms in the analysis cell,
k_B Boltzmann constant, u common drift velocity.
Independent checks: Gaussian quadrature, random Maxwell velocities, and
constant-energy molecular dynamics of a soft-sphere fluid (reduced units).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20481)
kB, eV = const.k, const.e

# Example inputs: silicon, rough material values and chosen conditions
mass = 28.085 * const.atomic_mass
lattice_nm = 0.543
T_true = 1800.0
T_melt = 1690.0
theta_debye = 645.0
n_cell = 8
drift = np.array([300.0, 0.0, 0.0])
recoil_eV = 1.0
shear_difference = 100.0
sigma = np.sqrt(kB * T_true / mass)


def naive_temperature(v):
    """Subtract the sample mean velocity but divide by 3n."""
    n = v.shape[1]
    relative = v - v.mean(axis=1, keepdims=True)
    return mass * np.sum(relative**2, axis=(1, 2)) / (3 * n * kB)


def check_mean(samples, expected):
    """Agreement within five standard errors of the sample average."""
    error = samples.std(ddof=1) / np.sqrt(len(samples))
    assert abs(samples.mean() - expected) < 5 * error
    return samples.mean(), error


# Quadrature over independent unit normal variables, one Cartesian axis
nodes, weights = np.polynomial.hermite_e.hermegauss(6)
weights = weights / weights.sum()
for n in (2, 3, 4):
    x = np.array(list(itertools.product(nodes, repeat=n)))
    w = np.prod(np.array(list(itertools.product(weights, repeat=n))), axis=1)
    centre = x.mean(axis=1)
    spread = np.sum((x - centre[:, None])**2, axis=1)
    mean_spread = w @ spread
    assert abs(w @ centre**2 - 1 / n) < 1e-11
    assert abs(mean_spread - (n - 1)) < 1e-11
    assert abs(w @ (spread - mean_spread)**2 - 2 * (n - 1)) < 1e-10

# Random Maxwell velocities with drift, several cell populations
sampled = {}
for n, count in ((2, 200000), (8, 200000), (27, 40000), (64, 20000),
                 (100, 20000)):
    v = drift + sigma * rng.standard_normal((count, n, 3))
    estimate = naive_temperature(v)
    sampled[n] = check_mean(estimate, T_true * (1 - 1 / n))
    if n == n_cell:
        velocities = v
        corrected_samples = estimate * n / (n - 1)

raw_samples = mass * np.sum(velocities**2, axis=(1, 2)) / (3 * n_cell * kB)
drift_K = mass * (drift @ drift) / (3 * kB)
check_mean(raw_samples, T_true + drift_K)
check_mean(corrected_samples, T_true)
known_drift = mass * np.sum((velocities - drift)**2, axis=(1, 2))
check_mean(known_drift / (3 * n_cell * kB), T_true)

scatter = np.sqrt(2 / (3 * (n_cell - 1)))
sampled_scatter = corrected_samples.std(ddof=1) / T_true
# The standard deviation itself has about 0.2 percent sampling noise
assert abs(sampled_scatter / scatter - 1) < 0.015

T_naive = T_true * (1 - 1 / n_cell)
bias = T_true - T_naive
assert T_naive < T_melt < T_true
readings_equal = 2 * (n_cell - 1) / 3
naive_std = corrected_samples.std(ddof=1) * (n_cell - 1) / n_cell
assert abs((naive_std / bias)**2 / readings_equal - 1) < 0.03

# One energetic recoil in an otherwise thermal cell
recoil_speed = np.sqrt(2 * recoil_eV * eV / mass)
with_recoil = velocities.copy()
with_recoil[:, 0, 1] += recoil_speed
recoil_K = 2 * recoil_eV * eV / (3 * n_cell * kB)
recoil_samples = naive_temperature(with_recoil) * n_cell / (n_cell - 1)
check_mean(recoil_samples, T_true + recoil_K)

# Linear flow across the eight sites of the diamond-structure cubic cell
site_x = np.array([0, 0, 0.5, 0.5, 0.25, 0.25, 0.75, 0.75])


def flow_excess(difference):
    flow = difference * site_x
    square = np.sum((flow - flow.mean())**2)
    return mass * square / (3 * (n_cell - 1) * kB)


test_difference = 3000.0  # large, so the excess stands far above the noise
with_flow = velocities.copy()
with_flow[:, :, 1] += test_difference * site_x
flow_samples = naive_temperature(with_flow) * n_cell / (n_cell - 1)
check_mean(flow_samples, T_true + flow_excess(test_difference))
shear_K = flow_excess(shear_difference)

# Quantum kinetic energy of a Debye solid relative to the classical value
x_debye = theta_debye / T_true
integral = quad(lambda x: x**2 * (x / 2) / np.tanh(x / 2), 0, x_debye)[0]
quantum_excess = 3 * integral / x_debye**3 - 1
assert abs(quantum_excess - x_debye**2 / 20) < 1e-4

# Newtonian dynamics of a periodic fluid: unit masses, k_B = 1, density 1,
# pair energy 10 (1 - r^2/2.25)^3 inside r = 1.5 and zero outside
side, dt = 4, 0.01
n_box = side**3
strength, range2 = 10.0, 2.25


def fluid_state(position):
    """Forces, potential energy and squared pair distances."""
    gap = position[:, None, :] - position[None, :, :]
    gap -= side * np.rint(gap / side)
    r2 = np.einsum('ijk,ijk->ij', gap, gap)
    s = np.maximum(1 - r2 / range2, 0)
    push = (6 * strength / range2) * s * s
    force = np.einsum('ij,ijk->ik', push, gap)
    # The diagonal of s holds ones, which are not pair interactions
    energy = 0.5 * strength * (np.sum(s * s * s) - n_box)
    return force, energy, r2


q = np.array(list(itertools.product(range(side), repeat=3)), dtype=float)
q += rng.uniform(-0.05, 0.05, q.shape)
# Uniform, not Maxwellian, velocities: the mean ratio tested below holds for
# these as well, so it does not show that collisions create equilibrium
p = rng.uniform(-np.sqrt(6), np.sqrt(6), q.shape)
p -= p.mean(axis=0)
force, potential, r2 = fluid_state(q)
energy_start = potential + np.sum(p**2) / 2
box_T, cell_T = [], []
for step in range(24000):
    p += 0.5 * dt * force
    q += dt * p
    force, potential, r2 = fluid_state(q)
    p += 0.5 * dt * force
    if step >= 4000 and step % 10 == 0:
        box_T.append(np.sum(p**2) / (3 * (n_box - 1)))
        # Each atom with its seven nearest neighbours forms one cell
        members = np.argpartition(r2, n_cell - 1, axis=1)[:, :n_cell]
        cells = p[members]
        relative = cells - cells.mean(axis=1, keepdims=True)
        cell_T.append(np.sum(relative**2) / (3 * n_cell * n_box))
energy_end = potential + np.sum(p**2) / 2
energy_change = abs(energy_end / energy_start - 1)
assert energy_change < 0.01
assert np.max(np.abs(p.mean(axis=0))) < 1e-10
md_ratio = np.mean(cell_T) / np.mean(box_T)
blocks = (np.array(cell_T).reshape(10, -1).mean(axis=1)
          / np.array(box_T).reshape(10, -1).mean(axis=1))
md_error = blocks.std(ddof=1) / np.sqrt(10)
# Finite run time leaves noise of about a tenth of a percent
assert abs(md_ratio - (1 - 1 / n_cell)) < 0.02, (md_ratio, md_error)

n_one_percent = 100
# Sampling noise of this relative shortfall is about 0.0006
assert abs(1 - sampled[n_one_percent][0] / T_true - 0.01) < 0.003
edge_one_percent = lattice_nm * (n_one_percent / 8)**(1 / 3)

print(f"Silicon atomic mass: {mass:.4e} kg")
print(f"Lattice parameter = cell edge (rough): {lattice_nm:.3f} nm")
print(f"Atoms in cell: {n_cell}")
print(f"True temperature (chosen): {T_true:.0f} K")
print(f"Drift speed (chosen): {np.linalg.norm(drift):.0f} m/s")
print(f"Thermal speed per component: {sigma:.1f} m/s")
print(f"RMS thermal speed of cell mean, 3D: "
      f"{np.sqrt(3 / n_cell) * sigma:.1f} m/s")
print(f"Thermal energy removed with mean: {1.5*kB*T_true/eV:.4f} eV")
print(f"Drift energy per atom: {0.5*mass*(drift@drift)/eV:.4f} eV")
print(f"Drift contribution if not subtracted: {drift_K:.1f} K")
print(f"Mean raw temperature, no subtraction: {T_true+drift_K:.1f} K")
print(f"Factor 1-1/n: {1-1/n_cell:.4f}")
print(f"Mean naive temperature: {T_naive:.1f} K")
print(f"Bias (shortfall): {bias:.1f} K")
print(f"Mean corrected temperature: {T_naive*n_cell/(n_cell-1):.1f} K")
print(f"Melting point (rough input): {T_melt:.0f} K")
print(f"Relative scatter of one corrected reading: {100*scatter:.1f} %")
print(f"Scatter of one corrected reading: {scatter*T_true:.0f} K")
print(f"Sampled relative scatter: {100*sampled_scatter:.1f} %")
print(f"Readings for naive standard error = bias: {readings_equal:.2f}")
for n, (average, error) in sampled.items():
    print(f"n={n}: predicted naive {T_true*(1-1/n):.1f} K, "
          f"sampled {average:.1f} +/- {error:.1f} K")
print(f"Atoms for 1 % bias: {n_one_percent}")
print(f"Cube edge for 1 % bias: {edge_one_percent:.2f} nm")
print(f"Fluid dynamics: atoms in box {n_box}, atoms per cell {n_cell}")
print(f"Fluid dynamics: box temperature {np.mean(box_T):.3f} (reduced)")
print(f"Fluid dynamics: naive/box temperature {md_ratio:.4f}")
print(f"Fluid dynamics: block standard error {md_error:.4f}")
print(f"Fluid dynamics: relative energy change {energy_change:.1e}")
print(f"Recoil energy (chosen): {recoil_eV:.1f} eV")
print(f"Recoil adds to corrected temperature: {recoil_K:.0f} K")
print(f"Velocity difference across cell: {shear_difference:.0f} m/s")
print(f"Flow gradient adds: {shear_K:.2f} K")
print(f"Debye temperature (rough input): {theta_debye:.0f} K")
print(f"Quantum excess of kinetic energy: {100*quantum_excess:.2f} %")
print(f"Quantum excess as temperature: {quantum_excess*T_true:.1f} K")
print("success")
```

It prints:

```
Silicon atomic mass: 4.6636e-26 kg
Lattice parameter = cell edge (rough): 0.543 nm
Atoms in cell: 8
True temperature (chosen): 1800 K
Drift speed (chosen): 300 m/s
Thermal speed per component: 730.0 m/s
RMS thermal speed of cell mean, 3D: 447.0 m/s
Thermal energy removed with mean: 0.2327 eV
Drift energy per atom: 0.0131 eV
Drift contribution if not subtracted: 101.3 K
Mean raw temperature, no subtraction: 1901.3 K
Factor 1-1/n: 0.8750
Mean naive temperature: 1575.0 K
Bias (shortfall): 225.0 K
Mean corrected temperature: 1800.0 K
Melting point (rough input): 1690 K
Relative scatter of one corrected reading: 30.9 %
Scatter of one corrected reading: 555 K
Sampled relative scatter: 30.8 %
Readings for naive standard error = bias: 4.67
n=2: predicted naive 900.0 K, sampled 901.4 +/- 1.6 K
n=8: predicted naive 1575.0 K, sampled 1574.4 +/- 1.1 K
n=27: predicted naive 1733.3 K, sampled 1731.3 +/- 1.4 K
n=64: predicted naive 1771.9 K, sampled 1772.7 +/- 1.3 K
n=100: predicted naive 1782.0 K, sampled 1782.4 +/- 1.0 K
Atoms for 1 % bias: 100
Cube edge for 1 % bias: 1.26 nm
Fluid dynamics: atoms in box 64, atoms per cell 8
Fluid dynamics: box temperature 1.240 (reduced)
Fluid dynamics: naive/box temperature 0.8764
Fluid dynamics: block standard error 0.0008
Fluid dynamics: relative energy change 2.2e-04
Recoil energy (chosen): 1.0 eV
Recoil adds to corrected temperature: 967 K
Velocity difference across cell: 100 m/s
Flow gradient adds: 1.01 K
Debye temperature (rough input): 645 K
Quantum excess of kinetic energy: 0.64 %
Quantum excess as temperature: 11.5 K
success
```
